# Particle-hole conjugation in a relativistic subshell: term spacings and multipole moments: test program

```python
# Result under test: in one relativistic subshell j with capacity omega = 2j+1,
# the particle-hole map C, defined by C a+_m C^-1 = (-1)^(j-m) a_(-m), gives
#   E(omega-n) = E(n) + (1 - 2n/omega) E_full     (same term spacings),
#   C T^k C^-1 = (-1)^(k+1) T^k for rank k >= 1   (even reversed, odd kept).
# H = eps*N + V, V a rotationally invariant two-body interaction.
# Example: 4f_7/2 Dirac orbital of a point charge Z_eff, Hartree atomic units.
# u[k,q]: unit tensor of the subshell; F[k]: Slater integrals of P^2+Q^2.
import math
import numpy as np
from scipy import constants, integrate, special
from sympy import Rational
from sympy.physics.wigner import wigner_6j

j, omega, kappa = 3.5, 8, -4
m = j - np.arange(omega)
light = 1 / constants.fine_structure
hartree_ev = constants.value("Hartree energy in eV")


def close(a, b, tol=1e-9):
    return np.allclose(a, b, rtol=0, atol=tol)


# ---------- Fock space of the subshell ----------
def annihilator(site):
    op = np.eye(1)
    for s in range(omega):
        if s < site:
            factor = np.diag([1.0, -1.0])
        elif s == site:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        else:
            factor = np.eye(2)
        op = np.kron(op, factor)
    return op


ann = [annihilator(s) for s in range(omega)]
dim = 2**omega
hop = np.array([[ann[a].T @ ann[b] for b in range(omega)]
                for a in range(omega)])


def lift(t):
    """Many-electron operator of the one-electron matrix t."""
    return np.tensordot(t, hop, 2)


jplus = np.zeros((omega, omega))
for i in range(1, omega):
    jplus[i - 1, i] = math.sqrt(j * (j + 1) - m[i] * (m[i] + 1))
jminus = jplus.T
number, Jz, Jp = lift(np.eye(omega)), lift(np.diag(m)), lift(jplus)
J2 = Jz @ Jz + 0.5 * (Jp @ Jp.T + Jp.T @ Jp)
n_diag, m_diag = np.diag(number), np.diag(Jz)

# unit tensors built from powers of j+ and commutators with j-
u = {}
for k in range(omega):
    top = (-1) ** k * np.linalg.matrix_power(jplus, k)
    u[k, k] = top / math.sqrt((2 * k + 1) * np.trace(top @ top.T))
    for q in range(k, -k, -1):
        step = jminus @ u[k, q] - u[k, q] @ jminus
        u[k, q - 1] = step / math.sqrt(k * (k + 1) - q * (q - 1))
    stretched_3j = math.factorial(7) / math.sqrt(
        math.factorial(7 - k) * math.factorial(8 + k))
    assert close(u[k, 0][0, 0], stretched_3j)
U = {key: lift(t) for key, t in u.items()}

# ---------- particle-hole map as an explicit matrix ----------
tilde = [(-1) ** i * ann[omega - 1 - i] for i in range(omega)]
C = np.zeros((dim, dim))
for state in range(dim):
    vec = np.zeros(dim)
    vec[-1] = 1.0
    for i in reversed(range(omega)):
        if (state >> (omega - 1 - i)) & 1:
            vec = tilde[i] @ vec
    C[:, state] = vec
assert close(C @ C.T, np.eye(dim))
for i in range(omega):
    assert close(C @ ann[i].T @ C.T, tilde[i])
assert close(C @ C, np.diag((-1.0) ** np.rint(n_diag)))
assert close(C @ number @ C.T, omega * np.eye(dim) - number)
rank_sign = []
for k in range(1, omega):
    for q in range(-k, k + 1):
        assert close(C @ U[k, q] @ C.T, (-1) ** (k + 1) * U[k, q])
    image = C @ U[k, 0] @ C.T
    rank_sign.append(np.sum(image * U[k, 0]) / np.sum(U[k, 0] ** 2))

# ---------- angular matrices of C^k_q from spinors on a sphere grid ----------
x, wx = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * np.arange(32) / 32
X, PHI = np.meshgrid(x, phi, indexing="ij")
weight = np.outer(wx, np.full(32, 2 * np.pi / 32))


def harmonic(l, mu):
    mu = int(round(mu))
    a = abs(mu)
    if a > l:
        return np.zeros_like(X, dtype=complex)
    norm = math.sqrt((2 * l + 1) / (4 * np.pi)
                     * math.factorial(l - a) / math.factorial(l + a))
    y = norm * special.lpmv(a, l, X) * np.exp(1j * a * PHI)
    return y if mu >= 0 else (-1) ** a * y.conj()


def spinors(l):
    out = []
    for mm in m:
        plus = math.sqrt((l + mm + 0.5) / (2 * l + 1))
        minus = math.sqrt((l - mm + 0.5) / (2 * l + 1))
        up, down = (plus, minus) if j > l else (-minus, plus)
        out.append([up * harmonic(l, mm - 0.5), down * harmonic(l, mm + 0.5)])
    return np.array(out)


def angular(sp, k, q):
    ckq = math.sqrt(4 * np.pi / (2 * k + 1)) * harmonic(k, q) * weight
    left = sp.conj().reshape(omega, -1)
    right = (sp * ckq).reshape(omega, -1)
    return left @ right.T


large, small = spinors(3), spinors(4)
ang, reduced = {}, {}
for k in range(omega):
    for q in range(-k, k + 1):
        t = angular(large, k, q)
        assert close(t, angular(small, k, q))
        assert close(t.imag, 0)
        ang[k, q] = t.real
    reduced[k] = ang[k, 0][0, 0] / u[k, 0][0, 0]
    for q in range(-k, k + 1):
        assert close(ang[k, q], reduced[k] * u[k, q])
    if k % 2:
        assert close(reduced[k], 0)


# ---------- Dirac orbital and its radial integrals ----------
def orbital(Z):
    gam = math.sqrt(kappa**2 - (Z / light) ** 2)
    lam, beta, a = Z / 4, Z / 2, 2 * gam + 1
    eps = light**2 * (gam / 4 - 1)
    ratio = (gam - 4) * light / Z
    r, h = np.linspace(0.2, 3, 40), 1e-4
    P = lambda s: s**gam * np.exp(-lam * s)
    dP = (P(r + h) - P(r - h)) / (2 * h)
    kin = (eps + Z / r) / light
    assert close(dP, -kappa / r * P(r) + (2 * light + kin) * ratio * P(r), 1e-5)
    assert close(ratio * dP, kappa / r * ratio * P(r) - kin * P(r), 1e-5)

    def density(s):
        return math.exp(a * math.log(beta) - special.gammaln(a)
                        + 2 * gam * math.log(s) - beta * s)

    F = {}
    for k in (0, 2, 4, 6):
        scale = math.exp(special.gammaln(a + k) - special.gammaln(a)) / beta**k
        outer = lambda s: (2 * density(s) * s ** (-k - 1) * scale
                           * special.gammainc(a + k, beta * s))
        F[k] = integrate.quad(outer, 0, np.inf, epsabs=1e-11, epsrel=1e-11)[0]
        # same double integral with the radius ratio t as a variable
        tpart = integrate.quad(
            lambda t: t ** (2 * gam + k) * (1 + t) ** (-4 * gam - 1), 0, 1,
            epsabs=1e-15, epsrel=1e-11)[0]
        other = 2 * beta * tpart * math.exp(
            special.gammaln(4 * gam + 1) - 2 * special.gammaln(a))
        assert close(F[k], other, 1e-7)
    rm3 = integrate.quad(lambda s: density(s) / s**3, 0, np.inf)[0]
    return eps, F, rm3


# ---------- two-body operators ----------
pairs = [(a, b) for a in range(omega) for b in range(a + 1, omega)]
pair_ann = np.array([ann[b] @ ann[a] for a, b in pairs])


def lift_pairs(W):
    right = np.tensordot(W, pair_ann, 1)
    return sum(pair_ann[i].T @ right[i] for i in range(len(pairs)))


def coulomb(F):
    g = np.zeros((omega,) * 4)
    for k in F:
        for q in range(-k, k + 1):
            g += F[k] * (-1) ** q * np.einsum(
                "ac,bd->abcd", ang[k, q], ang[k, -q])
    W = np.array([[g[a, b, c, d] - g[a, b, d, c] for c, d in pairs]
                  for a, b in pairs])
    return lift_pairs(W)


def from_tensors(f):
    total = np.zeros((dim, dim))
    for k, fk in f.items():
        dot = sum((-1) ** q * U[k, q] @ U[k, -q] for q in range(-k, k + 1))
        total += 0.5 * fk * (dot - number / omega)
    return total


def check_interaction(V, f):
    assert close(V, from_tensors(f), 1e-8)
    v_full = V[-1, -1]
    assert close(v_full, 0.5 * (omega * f[0] - sum(f.values())), 1e-8)
    shift = (np.eye(dim) - 2 * number / omega) * v_full
    assert close(C @ V @ C.T, V + shift, 1e-8)


Z_eff, Z_other = 20, 21
eps, F, rm3 = orbital(Z_eff)
V = coulomb(F)
check_interaction(V, {k: F[k] * reduced[k] ** 2 for k in F})

# a general invariant interaction with arbitrary pair energies V_J
pair_states = pair_ann[:, 0, :].T
values, vectors = np.linalg.eigh(pair_states.T @ J2 @ pair_states)
pair_J = np.rint((np.sqrt(1 + 4 * np.abs(values)) - 1) / 2).astype(int)
assert sorted(set(pair_J.tolist())) == [0, 2, 4, 6]
VJ = dict(zip((0, 2, 4, 6), np.random.default_rng(5).normal(size=4)))
W_any = (vectors * np.array([VJ[int(J)] for J in pair_J])) @ vectors.T
jr = Rational(7, 2)
f_any = {k: (2 * k + 1) * sum(
    (2 * J + 1) * (-1) ** (7 + J) * VJ[J]
    * float(wigner_6j(jr, jr, J, jr, jr, k)) for J in VJ)
    for k in range(omega)}
check_interaction(lift_pairs(W_any), f_any)


# ---------- separate diagonalization for every electron number ----------
def levels(H, n):
    """Terms as (J, energy, state with M = J), sorted by J, then energy."""
    out = []
    in_n = np.isclose(n_diag, n)
    for M in np.unique(np.round(m_diag[in_n], 6)):
        if M < 0:
            continue
        sel = np.where(in_n & np.isclose(m_diag, M))[0]
        val, vec = np.linalg.eigh(J2[np.ix_(sel, sel)])
        keep = vec[:, np.abs(val - M * (M + 1)) < 1e-6]
        if keep.shape[1] == 0:
            continue
        e, c = np.linalg.eigh(keep.T @ H[np.ix_(sel, sel)] @ keep)
        assert len(e) == 1 or np.min(np.diff(e)) > 1e-6
        for i in range(len(e)):
            state = np.zeros(dim)
            state[sel] = keep @ c[:, i]
            out.append((float(M), e[i], state))
    return out


H = eps * number + V
E_full = H[-1, -1]
gradient = -2 * rm3 * lift(ang[2, 0])
octupole = U[3, 0]
table = {}
for n in range(1, omega):
    terms = levels(H, n)
    ground = min(t[1] for t in terms)
    table[n] = [(J, e, e - ground, s @ gradient @ s, s @ octupole @ s, s)
                for J, e, s in terms]
for n in (1, 2, 3):
    assert len(table[n]) == len(table[omega - n])
    for p, h in zip(table[n], table[omega - n]):
        assert p[0] == h[0]
        assert close(h[1], p[1] + (1 - 2 * n / omega) * E_full, 1e-8)
        assert close(h[2], p[2], 1e-8)
        assert close(h[3], -p[3], 1e-8)
        assert close(h[4], p[4], 1e-8)
parity = []
for row in table[4]:
    eta = row[5] @ C @ row[5]
    assert close(abs(eta), 1, 1e-8) and close(row[3], 0, 1e-8)
    parity.append(eta)
twos = [row[5] for row in table[4] if row[0] == 2]
assert len(twos) == 2
cross = abs(twos[0] @ gradient @ twos[1])

eps_o, F_o, rm3_o = orbital(Z_other)
other_e = [t[1] for t in levels(eps_o * number + coulomb(F_o), 6)]
spread = {n: max(r[2] for r in table[n]) for n in (2, 6)}
spread_other = max(other_e) - min(other_e)


# ---------- output ----------
def show(value, digits=5):
    return f"{round(float(value), digits) + 0.0:.{digits}f}"


print(f"subshell 4f_7/2: j = {j}, capacity = {omega}, Z_eff = {Z_eff}")
print("orbital energy eps =", show(eps), "hartree")
for k in F:
    print(f"F^{k} = {show(F[k])} hartree, <j||C^{k}||j> = {show(reduced[k])}")
print("<r^-3> =", show(rm3), "a0^-3")
print("V_full =", show(V[-1, -1]), "hartree")
print("E_full =", show(E_full), "hartree")
print("sign under C, ranks 1 to 7:", " ".join(f"{s:+.0f}" for s in rank_sign))
print("Vzz in hartree/(e a0^2), U3 dimensionless, both for M = J")
for n in (1, 2, 3):
    print(f"n = {n} | n = {omega - n}: J, excitation (hartree), Vzz, U3")
    for p, h in zip(table[n], table[omega - n]):
        print(f"J={p[0]:.1f}", *[show(v) for v in p[2:5]], "|",
              *[show(v) for v in h[2:5]])
for n in (2, 6):
    print(f"lowest total energy, n = {n}:",
          show(min(r[1] for r in table[n])), "hartree")
print("n = 4: J, excitation (hartree), Vzz, U3, C-parity")
for row, eta in zip(table[4], parity):
    print(f"J={row[0]:.1f}", *[show(v) for v in row[2:5]], f"{eta:+.0f}")
print("n = 4: |Vzz| between the two J=2 terms =", show(cross))
for n in (2, 6):
    print(f"total term spread, n = {n}: {show(spread[n])} hartree =",
          show(spread[n] * hartree_ev, 3), "eV")
print(f"total term spread, n = 6 with Z_eff = {Z_other}:",
      show(spread_other), "hartree =", show(spread_other * hartree_ev, 3), "eV")
print("verified")
```

It prints:

```
subshell 4f_7/2: j = 3.5, capacity = 8, Z_eff = 20
orbital energy eps = -12.50416 hartree
F^0 = 1.00511 hartree, <j||C^0||j> = 2.82843
F^2 = 0.56306 hartree, <j||C^2||j> = -1.38013
F^4 = 0.37618 hartree, <j||C^4||j> = 0.96699
F^6 = 0.27831 hartree, <j||C^6||j> = -0.68279
<r^-3> = 2.98309 a0^-3
V_full = 27.36620 hartree
E_full = -72.66710 hartree
sign under C, ranks 1 to 7: +1 -1 +1 -1 +1 -1 +1
Vzz in hartree/(e a0^2), U3 dimensionless, both for M = J
n = 1 | n = 7: J, excitation (hartree), Vzz, U3
J=3.5 0.00000 1.98873 0.16283 | 0.00000 -1.98873 0.16283
n = 2 | n = 6: J, excitation (hartree), Vzz, U3
J=0.0 0.25401 0.00000 0.00000 | 0.25401 0.00000 0.00000
J=2.0 0.10226 -1.29876 -0.07311 | 0.10226 1.29876 -0.07311
J=4.0 0.01455 -0.20662 -0.16072 | 0.01455 0.20662 -0.16072
J=6.0 0.00000 2.27283 0.04652 | 0.00000 -2.27283 0.04652
n = 3 | n = 5: J, excitation (hartree), Vzz, U3
J=1.5 0.09012 -1.19324 0.06580 | 0.09012 1.19324 0.06580
J=2.5 0.18020 1.84667 -0.03489 | 0.18020 -1.84667 -0.03489
J=3.5 0.23411 0.66291 0.16283 | 0.23411 -0.66291 0.16283
J=4.5 0.05008 -0.90397 -0.13713 | 0.05008 0.90397 -0.13713
J=5.5 0.08389 0.20293 0.00997 | 0.08389 -0.20293 0.00997
J=7.5 0.00000 1.42052 -0.11631 | 0.00000 -1.42052 -0.11631
lowest total energy, n = 2: -24.06297 hartree
lowest total energy, n = 6: -60.39652 hartree
n = 4: J, excitation (hartree), Vzz, U3, C-parity
J=0.0 0.41498 0.00000 0.00000 +1
J=2.0 0.08475 0.00000 0.15951 +1
J=2.0 0.26323 0.00000 -0.07311 -1
J=4.0 0.17553 0.00000 -0.16072 -1
J=4.0 0.18008 0.00000 -0.01861 +1
J=5.0 0.08008 0.00000 0.03988 +1
J=6.0 0.16097 0.00000 0.04652 -1
J=8.0 0.00000 0.00000 -0.18610 +1
n = 4: |Vzz| between the two J=2 terms = 1.61531
total term spread, n = 2: 0.25401 hartree = 6.912 eV
total term spread, n = 6: 0.25401 hartree = 6.912 eV
total term spread, n = 6 with Z_eff = 21: 0.26672 hartree = 7.258 eV
verified
```
